# Three electrons on a Hubbard square and the Nagaoka crossing

**Question**

I am studying three electrons on a four-site Hubbard ring, which is one hole away from half filling. From Nagaoka's argument I expect the ground state to be fully polarised, $S=3/2$, when $U/t$ is large enough. Numerically the spin of my ground state changes from $1/2$ to $3/2$ somewhere between $U=18t$ and $U=19t$, and I would like to derive the value.

The $S=3/2$ side seems easy: I get $-2t$. For $S=1/2$ I am stuck with a $24\times24$ matrix in the $S_z=1/2$ sector. I also tried an estimate. At $U=\infty$ the lowest doublet lies at $-\sqrt3\,t$, so it loses $0.268t$ to the quartet. If exchange gives back $4t^2/U$, the two balance at $U\approx 15t$, which is clearly too low. How do I reduce the matrix by hand, is there only one crossing, and what is missing from my estimate?

**Answer**

The matrix reduces to blocks no larger than $4\times4$, and the $4\times 4$ characteristic equation is quadratic in the square of a shifted energy. The crossing then has a closed form. Your estimate lacks one second-order process, identified at the end.

**Conventions and the quartets**

Take $t>0$, $U\ge0$, and sites $j=0,1,2,3$ on a ring:

$$H=-t\sum_{j\sigma}\left(c^\dagger_{j\sigma}c_{j+1,\sigma}+\text{h.c.}\right)+U\sum_j n_{j\uparrow}n_{j\downarrow}.$$

Define Bloch orbitals $c^\dagger_{k\sigma}=\tfrac12\sum_j e^{i\pi kj/2}c^\dagger_{j\sigma}$, with $k=0,1,2,3$ counted in units of $\pi/2$ and added modulo 4. Their energies are $\varepsilon_k=-2t\cos(\pi k/2)$, that is $-2t,\,0,\,2t,\,0$.

Every quartet has a member with three up spins. Such a state has no doubly occupied site, so $U$ drops out. Three of the four orbitals are filled, and since the four $\varepsilon_k$ add to zero, the energy is minus that of the empty orbital: $-2t,0,0,2t$. The lowest quartet leaves $k=2$ empty. It has $E_{3/2}=-2t$ and total momentum $K=0+1+3\equiv0$.

**The repulsion in momentum space**

Every doublet has a member with $S_z=1/2$, so consider

$$|k_1k_2;p\rangle=c^\dagger_{k_1\uparrow}c^\dagger_{k_2\uparrow}c^\dagger_{p\downarrow}|0\rangle .$$

Six pairs of up orbitals times four down orbitals give your 24 states, six for each $K=k_1+k_2+p$.

Inserting $c^\dagger_j=\tfrac12\sum_k e^{-i\pi kj/2}c^\dagger_k$ into the repulsion gives a factor $1/16$ from four operators and a factor 4 from the sum over $j$, which also enforces momentum conservation:

$$H_U=\frac U4\sum_{k,k',q}c^\dagger_{k+q,\uparrow}c_{k\uparrow}\,c^\dagger_{k'-q,\downarrow}c_{k'\downarrow}.$$

The $q=0$ part is $\tfrac U4N_\uparrow N_\downarrow=\tfrac U4\cdot2\cdot1=\tfrac U2$ for every state. I therefore write

$$E=\frac U2+x,\qquad u=\frac U4,\qquad H_U=\frac U2+uW,$$

$$W|k_1k_2;p\rangle=\sum_{q=1}^{3}\Big(|k_1{+}q,k_2;p{-}q\rangle+|k_1,k_2{+}q;p{-}q\rangle\Big).$$

Two rules fix the signs: $|k_2k_1;p\rangle=-|k_1k_2;p\rangle$ and $|kk;p\rangle=0$.

**Momentum $K=1$**

The six states are

$$A=|01;0\rangle,\quad B=|02;3\rangle,\quad C=|03;2\rangle,$$
$$D=|12;2\rangle,\quad E=|13;1\rangle,\quad F=|23;0\rangle.$$

(The state $E$ appears only in this list and in the linear combinations below.) Their kinetic energies are $-4t$ for $A$, $+4t$ for $D$, and zero for the rest.

Take $WA$ as a sample. For $q=1$ the terms are $|11;3\rangle=0$ and $|02;3\rangle=B$. For $q=2$ they are $|21;2\rangle=-D$ and $|03;2\rangle=C$. For $q=3$ they are $|31;1\rangle=-E$ and $|00;1\rangle=0$. The same procedure gives all six:

$$\begin{aligned}
WA&=B+C-D-E, & WB&=A+C+D-F,\\
WC&=A+B+E+F, & WD&=-A+B+E-F,\\
WE&=-A+C+D+F, & WF&=-B+C-D+E.
\end{aligned}$$

Two eigenvectors can be removed at once.

- Lowering one spin in $c^\dagger_{0\uparrow}c^\dagger_{2\uparrow}c^\dagger_{3\uparrow}|0\rangle$ gives the quartet $B-C+F$. The table gives $W(B-C+F)=-2(B-C+F)$, so $x=-2u=-U/2$ and the energy is 0, as found above.
- Adding the pair $\sum_j(-1)^jc^\dagger_{j\uparrow}c^\dagger_{j\downarrow}=\sum_kc^\dagger_{k\uparrow}c^\dagger_{2-k,\downarrow}$ to one electron in orbital 3 gives, up to a sign, $C+E+F$. The table gives $W(C+E+F)=2(C+E+F)$, so the energy is $U$.

These vectors are orthogonal. Their orthogonal complement is spanned by $A$, $D$ and

$$G=\frac{B+C-E}{\sqrt3},\qquad L=\frac{B+E-F}{\sqrt3}.$$

There is one quartet at $K=1$ and it has been removed, so everything left is a doublet. From the table,

$$\begin{aligned}
W(B+C-E)&=3A+B+E-F,\\
W(B+E-F)&=3D+B+C-E,
\end{aligned}$$

which means $WG=\sqrt3A+L$ and $WL=\sqrt3D+G$. Likewise $WA=-D+\sqrt3G$ and $WD=-A+\sqrt3L$. In the order $A,D,G,L$, the values of $x$ are the eigenvalues of

$$M=\begin{pmatrix}-4t&-u&\sqrt3u&0\\-u&4t&0&\sqrt3u\\\sqrt3u&0&0&u\\0&\sqrt3u&u&0\end{pmatrix}.$$

**The characteristic equation**

The coefficients of $\det(x-M)$ are, with alternating signs, the sums of the principal minors of $M$.

- The trace is zero, so there is no $x^3$ term.
- The $2\times2$ minors are $-16t^2-u^2$ for $AD$, $-3u^2$ for $AG$, $-3u^2$ for $DL$, $-u^2$ for $GL$, and zero for the other two. Their sum is $-(16t^2+8u^2)$.
- The $3\times3$ minors are $-12tu^2$ for $ADG$, $+12tu^2$ for $ADL$, $+4tu^2$ for $AGL$ and $-4tu^2$ for $DGL$. They cancel, so there is no term linear in $x$.
- In the determinant, exchanging $G$ and $L$ with $A,D$ diagonal gives $16t^2u^2$. The double exchanges $(AD)(GL)$ and $(AG)(DL)$ give $u^4+9u^4$. The cycle $A\to D\to L\to G\to A$ has product $-3u^4$ and an odd sign; its two directions give $+6u^4$. The total is $16t^2u^2+16u^4$.

With $u=U/4$,

$$x^4-\left(16t^2+\frac{U^2}{2}\right)x^2+t^2U^2+\frac{U^4}{16}=0.$$

This is quadratic in $x^2$. Half the middle coefficient, squared, minus the constant term is

$$\left(8t^2+\frac{U^2}{4}\right)^2-t^2U^2-\frac{U^4}{16}=64t^4+3t^2U^2,$$

so

$$x^2=8t^2+\frac{U^2}{4}\pm t\sqrt{64t^2+3U^2}.$$

The lowest energy takes the plus sign here and the negative root for $x$:

$$E_{1/2}=\frac U2-\sqrt{8t^2+\frac{U^2}{4}+t\sqrt{64t^2+3U^2}}.$$

Reflection of the ring, $j\to-j$, maps $K=1$ to $K=3$, so the same levels occur there.

For $U=4t$ the inner root is $\sqrt{112}\,t=10.583t$, and $x^2=(12\pm10.583)t^2$. The four energies are $-2.752t$, $0.810t$, $3.190t$ and $6.752t$. At $U=0$ the formula gives $-4t$, the kinetic energy of $A$: two electrons in $k=0$ and one in $k=1$.

**Could a doublet at $K=0$ or $K=2$ be lower?**

For $K=0$, lower every down label of $A,\dots,F$ by one:

$$a=|01;3\rangle,\quad b=|02;2\rangle,\quad c=|03;1\rangle,$$
$$d=|12;1\rangle,\quad e=|13;0\rangle,\quad f=|23;3\rangle.$$

Since $W$ involves only changes of the labels, its table carries over with small letters. The kinetic energy is $-2t$ for $a,c,e$ and $+2t$ for $b,d,f$. The quartet is $a-c+e$, at $-2t$. The pair state is $b+d-f$, again with $W=2$, at $U+2t$. The other four dimensions split into two pairs of normalised vectors:

$$g_1=\frac{a+c}{\sqrt2},\quad h_1=\frac{2b-d+f}{\sqrt6};\qquad g_2=\frac{a-c-2e}{\sqrt6},\quad h_2=-\frac{d+f}{\sqrt2}.$$

For the first pair the table gives

$$\begin{aligned}
W(a+c)&=(a+c)+(2b-d+f),\\
W(2b-d+f)&=3(a+c)-(2b-d+f),
\end{aligned}$$

and for the second

$$\begin{aligned}
W(a-c-2e)&=(a-c-2e)-3(d+f),\\
W(d+f)&=-(a-c-2e)-(d+f).
\end{aligned}$$

After normalisation both read $Wg=g+\sqrt3h$ and $Wh=\sqrt3g-h$. Both pairs therefore have the block

$$\begin{pmatrix}-2t+u&\sqrt3u\\\sqrt3u&2t-u\end{pmatrix},\qquad x^2=(2t-u)^2+3u^2=4t^2-tU+\frac{U^2}{4}.$$

For $K=2$, change the sign of the orbitals on odd sites. The repulsion is unchanged, $t$ becomes $-t$, and each $k$ shifts by 2, so $K$ shifts by $6\equiv2$. Hence $x^2=4t^2+tU+U^2/4$, and the pair state lies at $U-2t$.

Now compare the lower roots with $-2t$. They lie above it if $U/2+2t$ exceeds $|x|$. Both are positive, so squares may be compared:

$$\left(\frac U2+2t\right)^2-\left(4t^2\mp tU+\frac{U^2}{4}\right)=2tU\pm tU>0\quad\text{for }U>0.$$

For $U>0$ the pair states, at $U$ and $U\pm2t$, are also above $-2t$. At $U=0$ the lowest of these $K=0$ and $K=2$ levels only touch $-2t$, well above $E_{1/2}=-4t$. The competition is therefore between $E_{1/2}$ at $K=1,3$ and the quartet at $K=0$.

The count closes. Four quartets supply 16 states, and five doublets at each of four momenta supply 40. This is the full number of ways, 56, to place three electrons in eight spin orbitals. Direct diagonalization in the site basis reproduces this whole spectrum at the six values of $U$ tested.

**The crossing**

Set $E_{1/2}=-2t$, so that the outer square root equals $U/2+2t$. Squaring gives

$$\frac{U^2}{4}+2tU+4t^2=8t^2+\frac{U^2}{4}+t\sqrt{64t^2+3U^2}.$$

Cancel $U^2/4$, collect terms and divide by $t$:

$$2U-4t=\sqrt{64t^2+3U^2}.$$

Squaring again,

$$4U^2-16tU+16t^2=64t^2+3U^2\quad\Longrightarrow\quad U^2-16tU-48t^2=0,$$

with roots $U=(8\pm4\sqrt7)t$. The negative one, $-2.58t$, makes $2U-4t$ negative and cannot equal a positive square root; it came in with the squaring. What remains is

$$U_c=(8+4\sqrt7)\,t\approx18.583\,t.$$

There is thus one crossing. The doublet starts at $-4t$, below the quartet, and tends to $-\sqrt3t$, above it, so continuity fixes the order on each side. The numbers agree: $E_{1/2}=-2.0085t$ at $U=18t$ and $-1.9942t$ at $U=19t$. A root search on the diagonalized site-basis Hamiltonian gives the same $U_c$ (see the numerical output).

Both ground levels are fourfold degenerate, for different reasons. Below $U_c$ there are two momenta times two spin projections; above it, one momentum times four projections. Counted over all 56 states, the degeneracy does not reveal the change, so look at $S$ or $K$. Within your $24\times24$ matrix at $S_z=1/2$ it does: the lowest level is twofold ($K=1,3$) below $U_c$ and single ($K=0$) above.

**What the estimate lacks**

Expand $E_{1/2}$ for $U\gg t$. The inner term is $t\sqrt{64t^2+3U^2}=\sqrt3\,tU+O(t^3/U)$, so the outer root is $\tfrac U2\sqrt{1+\delta}$ with

$$\delta=\frac{4\sqrt3\,t}{U}+\frac{32t^2}{U^2}+O\!\left(\frac{t^3}{U^3}\right).$$

Using $\sqrt{1+\delta}=1+\delta/2-\delta^2/8+\dots$,

$$\frac U2\sqrt{1+\delta}=\frac U2+\sqrt3t+\frac{8t^2}{U}-\frac{3t^2}{U}+\dots,$$

$$E_{1/2}=-\sqrt3\,t-\frac{5t^2}{U}+O\!\left(\frac{t^3}{U^2}\right).$$

The first term is hole motion. At $U=\infty$, one circuit of the hole around the ring cyclically permutes the three spins. For a quartet the permutation has eigenvalue 1, and the hole has the levels $-2t\cos(2\pi n/4)$. For a doublet the eigenvalue is $e^{\pm2\pi i/3}$, which acts like a flux through the ring. The best level is then $-2t\cos(\pi/6)=-\sqrt3t$. The doublet pays $(2-\sqrt3)t=0.268t$ because its spin pattern obstructs the hole.

The coefficient 5 has two parts. With the hole on one site, the three spins form an open chain with two bonds, each contributing $\tfrac{4t^2}{U}(\mathbf S_i\cdot\mathbf S_j-\tfrac14)$. For total spin $1/2$ the three pair products add to $\tfrac12(\tfrac34-\tfrac94)=-\tfrac34$, and cyclic symmetry makes each $-\tfrac14$. Each bond then gives $-2t^2/U$, and together they give your $-4t^2/U$.

The missing $-t^2/U$ comes from three-site processes: an electron hops onto an occupied neighbour, and one of the two electrons there then hops on into the hole. This is also second order in $t$, but it moves the hole by two sites instead of restoring the charge pattern. A separate numerical evaluation of the second-order terms confirms the split into 4 and 1.

With both parts the balance is

$$(2-\sqrt3)\,t=\frac{5t^2}{U}\quad\Longrightarrow\quad U=5(2+\sqrt3)\,t\approx18.66\,t,$$

which is 0.4% above $U_c$. Exchange alone gives your $15t$.

**How sharp the result is**

The slope $dE_{1/2}/dU$ is the mean number of doubly occupied sites, because $U$ multiplies that operator in $H$. At $U_c$ it is 0.0141, close to the leading estimate $5t^2/U_c^2=0.0145$. On entering the quartet it drops to zero.

The levels therefore cross at a very small angle. An extra term in $H$ that shifts them relative to each other by $0.01t$ moves the crossing by about $0.01t/0.0141\approx0.7t$. The value $18.58$ belongs to this Hamiltonian, with equal bonds and no diagonal hopping or further interactions. The sign of $t$ does not matter for $U_c$: reversing it moves the lowest quartet to $K=2$ and leaves the energies unchanged. Finally, this is a level crossing in a four-site cluster, and it does not determine the threshold on a larger lattice.

## Values computed for the example and the checks

```
Energies and U in units of the hopping t
states with three electrons: 56
S=1/2, K=+-pi/2 roots at U = 4 t:
  -2.75216  0.80962  3.19038  6.75216  t
U [t]   lowest E(S=1/2) [t]   lowest E(S=3/2) [t]   ground S
  0.0       -4.00000             -2.00000              0.5
  4.0       -2.75216             -2.00000              0.5
 10.0       -2.21656             -2.00000              0.5
 18.0       -2.00849             -2.00000              0.5
 19.0       -1.99423             -2.00000              1.5
 40.0       -1.85732             -2.00000              1.5
100.0       -1.78214             -2.00000              1.5
crossing from diagonalization: U_c = 18.583005 t
crossing from 8 + 4 sqrt(7):   U_c = 18.583005 t
rejected root 8 - 4 sqrt(7):   -2.583005 t
ground level at U_c - 0.1 t: E = -2.001420 t, S = 0.5, degeneracy 4, K/(pi/2) = [1, 1, 3, 3]
ground level at U_c + 0.1 t: E = -2.000000 t, S = 1.5, degeneracy 4, K/(pi/2) = [0, 0, 0, 0]
lowest S=1/2, K=0 level at U_c:  0.82102 t
lowest S=1/2, K=pi level at U_c: -1.14473 t
doubly occupied sites in doublet at U_c: 0.014130
infinite-U energies: S=3/2 -2.000000 t, S=1/2 -1.732051 t
kinetic cost of the doublet: 0.267949 t
second-order gain: 5.0000 t^2/U
  two-site part:   4.0000 t^2/U
  three-site part: 1.0000 t^2/U
(E + sqrt(3) t) U at U = 10000 t: -5.0001 t^2
crossing estimated from cost and gain: 18.6603 t
```
